# Fitting pair distances to start a migration path without atomic collisions: a program that tests the result

```python
# Result under test: a migration path is initialised by fitting pair distances.
# Image k of K (lam = k/K) descends
#   S = sum over pairs of (t - d)^2 / d^4,  t = (1-lam) dA + lam dB,
# where d is a pair distance and dA, dB are its values in the end structures.
# If S never exceeds its starting value S0, every pair obeys
#   d >= 2 t / (1 + sqrt(1 + 4 t sqrt(S0))).
# Separate images can still hide a collision between them, which is tested too.
# Example: O hops between two Si-Si bonds in H3Si-O-SiH2-SiH3.
# Lengths are in angstrom, energies in eV, S in 1/angstrom^2.
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import minimize
from scipy.spatial.transform import Rotation
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
BOHR = physical_constants["Bohr radius"][0] * 1e10
HARTREE = physical_constants["Hartree energy in eV"][0]
KB = physical_constants["Boltzmann constant in eV/K"][0]
SI_O, SI_SI, SI_H = 1.65, 2.35, 1.48
SYMBOLS = ["Si", "Si", "Si", "O"] + ["H"] * 8
LEFT, CENTRE, RIGHT, OXY = 0, 1, 2, 3
SWAP = [2, 1, 0, 3, 4, 5, 9, 10, 11, 6, 7, 8]
K = 6
MID = K // 2


def build_ends(cap_length):
    """End structures; the caps are H, or Si when the crystal is imitated."""
    c, s = np.sqrt(1 / 3), np.sqrt(2 / 3)
    to_left, to_right = np.array([-s, -c, 0]), np.array([s, -c, 0])
    z_axis = np.array([0.0, 0.0, 1.0])
    left, right = 2 * SI_O * to_left, SI_SI * to_right
    atoms = [left, np.zeros(3), right, SI_O * to_left]
    atoms += [cap_length * np.array([0, c, sign * s]) for sign in (1, -1)]
    for site, axis, hand in ((left, to_left, 1), (right, to_right, -1)):
        side = hand * np.cross(z_axis, axis)
        for phi in np.pi + 2 * np.pi * np.arange(3) / 3:
            ring = np.cos(phi) * side + np.sin(phi) * z_axis
            atoms.append(site + cap_length * (axis / 3 + np.sqrt(8) / 3 * ring))
    a = np.array(atoms)
    b = a[SWAP] * np.array([-1, 1, 1])
    a, b = a - a.mean(axis=0), b - b.mean(axis=0)
    rotation, _ = Rotation.align_vectors(a, b)
    return a, rotation.apply(b)


def distances(x):
    i, j = np.triu_indices(len(x), 1)
    return np.linalg.norm(x[i] - x[j], axis=1)


def objective(flat, target, power=4):
    """Weighted misfit with weight d^-power, and its Cartesian gradient."""
    x = flat.reshape(-1, 3)
    i, j = np.triu_indices(len(x), 1)
    v = x[i] - x[j]
    d = np.linalg.norm(v, axis=1)
    gap = target - d
    value = np.sum(gap**2 / d**power)
    slope = -2 * gap / d**power - power * gap**2 / d**(power + 1)
    pull = (slope / d)[:, None] * v
    grad = np.zeros_like(x)
    np.add.at(grad, i, pull)
    np.add.at(grad, j, -pull)
    return value, grad.ravel()


def fit(start, target, power=4):
    """Descend from start; return the fitted image and all accepted iterates."""
    trace = [start.copy()]
    res = minimize(objective, start.ravel(), args=(target, power), jac=True,
                   method="L-BFGS-B",
                   callback=lambda x: trace.append(x.reshape(-1, 3).copy()),
                   options=dict(maxiter=5000, ftol=1e-15, gtol=1e-8))
    assert np.max(np.abs(objective(res.x, target, power)[1])) < 1e-5
    return res.x.reshape(-1, 3), trace


def distance_floor(s0, target):
    return 2 * target / (1 + np.sqrt(1 + 4 * target * np.sqrt(s0)))


def segment_closest(path, i, j):
    """Closest approach of atoms i, j on the straight pieces between images."""
    best = np.inf
    for x0, x1 in zip(path[:-1], path[1:]):
        v0, dv = x0[i] - x0[j], (x1[i] - x1[j]) - (x0[i] - x0[j])
        s = np.clip(-v0 @ dv / (dv @ dv + 1e-300), 0, 1)
        best = min(best, np.linalg.norm(v0 + s * dv))
    return best


def electronic(x, basis="3-21g", force=False, mp2=False, spin=0):
    """HF energy in eV; optionally largest atomic force or MP2 energy."""
    mol = gto.M(atom=[(s, tuple(r / BOHR)) for s, r in zip(SYMBOLS, x)],
                unit="Bohr", basis=basis, spin=spin, verbose=0)
    mf = scf.UHF(mol) if spin else scf.RHF(mol)
    mf.conv_tol, mf.max_cycle = 1e-9, 100
    mf.kernel()
    if not mf.converged:
        orbitals, occupation = mf.mo_coeff, mf.mo_occ
        mf = mf.newton()
        mf.kernel(orbitals, occupation)
    assert mf.converged
    energy = mf.e_tot * HARTREE
    if force:
        grad = mf.nuc_grad_method().kernel()
        return energy, np.max(np.linalg.norm(grad, axis=1)) * HARTREE / BOHR
    if mp2:
        return energy, energy + mp.MP2(mf).kernel()[0] * HARTREE
    return energy


# Straight path and distance-fitted path
end_a, end_b = build_ends(SI_H)
d_a, d_b = distances(end_a), distances(end_b)
lam = np.arange(K + 1) / K
straight = [(1 - l) * end_a + l * end_b for l in lam]
targets = [(1 - l) * d_a + l * d_b for l in lam]
I, J = np.triu_indices(len(end_a), 1)
turn = np.sum(((end_b[I] - end_b[J]) - (end_a[I] - end_a[J]))**2, axis=1)
for l, x in zip(lam, straight):
    formula = (1 - l) * d_a**2 + l * d_b**2 - l * (1 - l) * turn
    assert np.allclose(distances(x)**2, formula, atol=1e-10)

# Gradient against central differences of the objective
flat, step = straight[MID].ravel(), 1e-5
numeric = np.array([(objective(flat + step * e, targets[MID])[0]
                     - objective(flat - step * e, targets[MID])[0]) / (2 * step)
                    for e in np.eye(flat.size)])
gradient_error = np.max(np.abs(numeric - objective(flat, targets[MID])[1]))
assert gradient_error < 1e-6

# One pair: closed slope form, its sign change at d = 2t, and the sharp floor
for d in (0.8, 2.0, 3.0, 3.6):
    pair = np.array([[0.0, 0, 0], [d, 0, 0]])
    slope = objective(pair.ravel(), np.array([SI_O]))[1][3]
    assert np.isclose(slope, -2 * (SI_O - d) * (2 * SI_O - d) / d**5)
    assert (slope > 0) == (SI_O < d < 2 * SI_O)
pair = np.array([[0.0, 0, 0], [0.4, 0, 0]])
pair_s0 = objective(pair.ravel(), np.array([SI_O]))[0]
assert np.isclose(distance_floor(pair_s0, SI_O), 0.4)

fitted, floors, iterations = [end_a], [], []
for k in range(1, K):
    image, trace = fit(straight[k], targets[k])
    s0 = objective(straight[k].ravel(), targets[k])[0]
    floor = distance_floor(s0, targets[k])
    for x in trace:
        assert objective(x.ravel(), targets[k])[0] <= s0 * (1 + 1e-12)
        assert np.all(distances(x) >= floor * (1 - 1e-10))
    for x in (straight[k], image):
        assert np.all(distances(x) < 2 * targets[k])
    fitted.append(image)
    floors.append(floor)
    iterations.append(len(trace) - 1)
fitted.append(end_b)

# Mirror symmetry of the path, with left and right atoms exchanged
for path in (straight, fitted):
    for k in range(K + 1):
        assert np.allclose(distances(path[k]), distances(path[K - k][SWAP]),
                           atol=2e-3)

pair_index = {(i, j): n for n, (i, j) in enumerate(zip(I, J))}
CO = pair_index[(CENTRE, OXY)]
LO = pair_index[(LEFT, OXY)]
r_straight = np.array([distances(x)[CO] for x in straight])
r_fitted = np.array([distances(x)[CO] for x in fitted])
ratio_straight = distances(straight[MID]) / targets[MID]
ratio_fitted = distances(fitted[MID]) / targets[MID]
seg_straight = segment_closest(straight, CENTRE, OXY)
seg_fitted = segment_closest(fitted, CENTRE, OXY)
assert r_straight.min() < 1.1 and r_fitted.min() > 1.35
assert seg_fitted > 1.3 and ratio_fitted.min() > ratio_straight.min()

# Curvature of S at the middle image; six rigid motions cost nothing
flat = fitted[MID].ravel()
hessian = np.array([(objective(flat + 1e-4 * e, targets[MID])[1]
                     - objective(flat - 1e-4 * e, targets[MID])[1]) / 2e-4
                    for e in np.eye(flat.size)])
curvatures = np.linalg.eigvalsh((hessian + hessian.T) / 2)
internal = curvatures[np.argsort(np.abs(curvatures))[6:]]
r_unweighted = distances(fit(straight[MID], targets[MID], power=0)[0])[CO]

# Head-on passage of two atoms, without and with an off-line waypoint
start_pos, end_pos = np.array([SI_O, 0, 0]), np.array([-SI_O, 0, 0])


def pass_atom(height):
    path = []
    for l in np.arange(6) / 5:
        mover = (1 - l) * start_pos + l * end_pos
        mover = mover + np.array([0, height * (1 - abs(1 - 2 * l)), 0])
        image, _ = fit(np.array([np.zeros(3), mover]), np.array([SI_O]))
        path.append(image)
    image_min = min(distances(x)[0] for x in path)
    return image_min, segment_closest(path, 0, 1)


head_on_image, head_on_segment = pass_atom(0.0)
detour_image, detour_segment = pass_atom(0.5 * SI_O)
assert head_on_image > 0.99 * SI_O and head_on_segment < 1e-6
assert detour_image > 0.99 * SI_O and detour_segment > 0.8 * SI_O

# Crystal neighbours in place of hydrogen: geometry only
cage_a, cage_b = build_ends(SI_SI)
cage_start = (cage_a + cage_b) / 2
cage_target = (distances(cage_a) + distances(cage_b)) / 2
cage_fit, _ = fit(cage_start, cage_target)
r_cage_start, r_cage = distances(cage_start)[CO], distances(cage_fit)[CO]
assert r_cage > r_cage_start

# Physical energies and forces, evaluated only now
e_end, f_end = electronic(end_a, force=True)
e_straight, e_fitted = [0.0], [0.0]
for k in range(1, MID):
    e_straight.append(electronic(straight[k]) - e_end)
    e_fitted.append(electronic(fitted[k]) - e_end)
e_s, f_straight = electronic(straight[MID], force=True)
e_f, f_fitted = electronic(fitted[MID], force=True)
e_straight.append(e_s - e_end)
e_fitted.append(e_f - e_end)
assert max(e_straight) > max(e_fitted) + 1.0
assert f_straight > 2 * f_fitted
triplet = electronic(fitted[MID], spin=2) - e_f
big_end = np.array(electronic(end_a, "6-31g*", mp2=True))
big_s = np.array(electronic(straight[MID], "6-31g*", mp2=True)) - big_end
big_f = np.array(electronic(fitted[MID], "6-31g*", mp2=True)) - big_end
assert np.all(big_s - big_f > 1.0)

print(f"Input bonds Si-O, Si-Si, Si-H: {SI_O}, {SI_SI}, {SI_H} angstrom")
print(f"Atoms, pairs, images with ends: {len(end_a)}, {len(I)}, {K + 1}")
print("Image | central Si-O straight, target, fitted (angstrom)")
for k in range(K + 1):
    print(f"  {k} | {r_straight[k]:.3f}  {targets[k][CO]:.3f}  {r_fitted[k]:.3f}")
print(f"Si-O vector change |vB-vA|: {np.sqrt(turn[CO]):.3f} angstrom")
print(f"Closest Si-O between images, straight: {seg_straight:.3f} angstrom")
print(f"Closest Si-O between images, fitted: {seg_fitted:.3f} angstrom")
print("Middle image:")
for name, x in (("straight", straight[MID]), ("fitted", fitted[MID])):
    print(f"  S {name}: {objective(x.ravel(), targets[MID])[0]:.5f} 1/angstrom^2")
print(f"  guaranteed Si-O floor: {floors[MID - 1][CO]:.3f} angstrom")
print(f"  outer Si-O target, fitted: {targets[MID][LO]:.3f}, "
      f"{distances(fitted[MID])[LO]:.3f} angstrom")
for name, ratio in (("straight", ratio_straight), ("fitted", ratio_fitted)):
    n = np.argmin(ratio)
    print(f"  smallest d/t {name}: {ratio[n]:.3f} "
          f"({SYMBOLS[I[n]]}{I[n]}-{SYMBOLS[J[n]]}{J[n]})")
print(f"  largest d/t fitted: {ratio_fitted.max():.3f}")
print(f"  lowest internal curvature of S: {internal.min():.5f} 1/angstrom^4")
print(f"  negative internal curvatures: {np.sum(internal < -1e-5)}")
print(f"  Si-O if fitted without weight: {r_unweighted:.3f} angstrom")
print(f"Descent iterations, images 1 to {K - 1}: {iterations}")
print(f"Largest gradient error: {gradient_error:.1e} 1/angstrom^3")
print("Two-atom passage | closest in images, between images (angstrom)")
print(f"  head-on | {head_on_image:.3f}  {head_on_segment:.3f}")
print(f"  waypoint at {0.5 * SI_O:.3f} | {detour_image:.3f}  {detour_segment:.3f}")
print("Image | RHF/3-21G energy above end, straight, fitted (eV)")
for k in range(MID + 1):
    print(f"  {k} | {e_straight[k]:.2f}  {e_fitted[k]:.2f}")
print(f"Largest atomic force, end: {f_end:.2f} eV/angstrom")
print(f"Largest atomic force, straight middle: {f_straight:.2f} eV/angstrom")
print(f"Largest atomic force, fitted middle: {f_fitted:.2f} eV/angstrom")
print("Neglected effects:")
for n, level in enumerate(("RHF/6-31G(d)", "MP2/6-31G(d)")):
    print(f"  {level} middle straight, fitted: {big_s[n]:.2f}, {big_f[n]:.2f} eV")
print(f"  triplet UHF minus singlet RHF, fitted middle: {triplet:.2f} eV")
print(f"  Si caps, middle Si-O straight, fitted: {r_cage_start:.3f}, "
      f"{r_cage:.3f} angstrom")
print(f"  kT at 1300 K: {KB * 1300:.3f} eV")
print("all assertions hold")
```

It prints:

```
Input bonds Si-O, Si-Si, Si-H: 1.65, 2.35, 1.48 angstrom
Atoms, pairs, images with ends: 12, 66, 7
Image | central Si-O straight, target, fitted (angstrom)
  0 | 1.650  1.650  1.650
  1 | 1.280  1.650  1.617
  2 | 0.994  1.650  1.609
  3 | 0.878  1.650  1.607
  4 | 0.994  1.650  1.609
  5 | 1.280  1.650  1.617
  6 | 1.650  1.650  1.650
Si-O vector change |vB-vA|: 2.794 angstrom
Closest Si-O between images, straight: 0.878 angstrom
Closest Si-O between images, fitted: 1.585 angstrom
Middle image:
  S straight: 1.02074 1/angstrom^2
  S fitted: 0.00567 1/angstrom^2
  guaranteed Si-O floor: 0.876 angstrom
  outer Si-O target, fitted: 2.470, 2.415 angstrom
  smallest d/t straight: 0.532 (Si1-O3)
  smallest d/t fitted: 0.944 (O3-H7)
  largest d/t fitted: 1.099
  lowest internal curvature of S: 0.00086 1/angstrom^4
  negative internal curvatures: 0
  Si-O if fitted without weight: 1.365 angstrom
Descent iterations, images 1 to 5: [57, 63, 50, 64, 55]
Largest gradient error: 7.1e-09 1/angstrom^3
Two-atom passage | closest in images, between images (angstrom)
  head-on | 1.650  0.000
  waypoint at 0.825 | 1.650  1.476
Image | RHF/3-21G energy above end, straight, fitted (eV)
  0 | 0.00  0.00
  1 | 6.31  1.17
  2 | 35.21  3.98
  3 | 66.16  7.45
Largest atomic force, end: 0.48 eV/angstrom
Largest atomic force, straight middle: 310.79 eV/angstrom
Largest atomic force, fitted middle: 0.88 eV/angstrom
Neglected effects:
  RHF/6-31G(d) middle straight, fitted: 62.30, 7.37 eV
  MP2/6-31G(d) middle straight, fitted: 61.09, 5.86 eV
  triplet UHF minus singlet RHF, fitted middle: -1.47 eV
  Si caps, middle Si-O straight, fitted: 0.897, 1.619 angstrom
  kT at 1300 K: 0.112 eV
all assertions hold
```
